# Median Lifetime of a Series Chain of Lognormal Links

**Problem.** A circuit contains $N=10000$ interconnect links that wear out by electromigration. A link fails when a void opens it, and the circuit fails with its first open link. The link lifetimes are statistically independent and share one lognormal law: $\ln t$ is normally distributed with standard deviation $\sigma=0.3$, and the median lifetime of a link is $t_1$. What is the median lifetime $t_N$ of the circuit, relative to $t_1$? What is it in hours if $t_1=100000$ h?

"Series" is meant here in the sense of reliability: every link is vital. The links need not lie on one electrical string.

## A tempting solution

Any of the $N$ links can bring the circuit down, so the failure rate of the circuit is $N$ times that of one link. A rate $N$ times larger means a life $N$ times shorter:

$$\frac{t_N}{t_1}=\frac1N=10^{-4},\qquad t_N=10\ \text{h}.$$

## Where it fails

The first sentence is right and the second is not. Let $F(t)$ be the probability that a link has failed by time $t$. Its failure rate at age $t$, given survival so far, is $h=F'/(1-F)$. The accumulated rate is

$$H(t)=\int_0^t h\,dt'=-\ln[1-F(t)],$$

so one link survives with probability $1-F=e^{-H}$. The circuit survives only if all links do, and for independent links the probabilities multiply:

$$S_N(t)=[1-F(t)]^N=e^{-NH(t)}.$$

The rates do add at equal age. A median is reached when the survival probability is $1/2$, which gives $H(t_1)=\ln2$ for the link and $NH(t_N)=\ln 2$ for the circuit. Hence

$$H(t_N)=\frac{H(t_1)}{N}.$$

It is the accumulated rate that is divided by $N$. The time is divided by $N$ too if $H$ is proportional to $t$, that is, if the failure rate is constant and links do not age. A lognormal link with small $\sigma$ ages strongly: its failure rate is minute when it is young.

The size of the error shows at the proposed time $t_1/N$. There $\ln(t/t_1)/\sigma=-\ln(10^4)/0.3=-30.7$, so a link would have to fail 30.7 standard deviations early. Let $\varphi(x)=e^{-x^2/2}/\sqrt{2\pi}$ be the normal density and $Q(x)=\int_x^\infty\varphi(s)\,ds$ its upper tail. Because $s/x\ge1$ in the integral,

$$Q(x)<\int_x^\infty\frac{s}{x}\,\varphi(s)\,ds=\frac{\varphi(x)}{x}.$$

At $x=30.7$ this makes the expected number of failed links, $NQ$, smaller than $10^{-200}$. In this model the circuit is practically certain to be intact at 10 h.

## The right solution

**The link quantile.** Setting $S_N(t_N)=1/2$ gives $1-F(t_N)=2^{-1/N}$, so

$$F(t_N)=q,\qquad q=1-2^{-1/N}=1-e^{-(\ln2)/N}\approx\frac{\ln 2}{N}.$$

For $N=10000$, $q=6.931\times10^{-5}$. The circuit median is the time by which about 7 links in 100000 have failed.

**The logarithmic time.** For a lognormal link, $F(t)$ is the probability that a standard normal variable lies below $\ln(t/t_1)/\sigma$. Write this early point as $-x$. By the symmetry of the normal law, the probability below $-x$ equals that above $+x$. Therefore

$$\boxed{\frac{t_N}{t_1}=e^{-\sigma x},\qquad Q(x)=1-2^{-1/N}}$$

**Finding $x$ without a table.** Try to approximate $Q$ by $\varphi R$, with $R(x)$ a ratio of polynomials. Since $Q'=-\varphi$ and $\varphi'=-x\varphi$,

$$(Q-\varphi R)'=-\varphi\,(1+R'-xR).$$

Take first

$$R_3=\frac{x^2+2}{D_3},\qquad D_3=x^3+3x.$$

Then $1-xR_3=x/D_3$ and $R_3'=[2xD_3-(x^2+2)(3x^2+3)]/D_3^2$. Their sum is

$$1+R_3'-xR_3=\frac{3xD_3-(x^2+2)(3x^2+3)}{D_3^2}=\frac{(3x^4+9x^2)-(3x^4+9x^2+6)}{D_3^2}=-\frac{6}{D_3^2}.$$

So $Q-\varphi R_3$ has a positive slope. It tends to zero at infinity, and a function that rises towards zero is negative: $Q<\varphi R_3$.

Take next

$$R_4=\frac{x^3+5x}{D_4},\qquad D_4=x^4+6x^2+3.$$

Now $1-xR_4=(x^2+3)/D_4$ and $R_4'=[(3x^2+5)D_4-(x^3+5x)(4x^3+12x)]/D_4^2$, so

$$1+R_4'-xR_4=\frac{(4x^2+8)D_4-(x^3+5x)(4x^3+12x)}{D_4^2}.$$

The first product is $4x^6+32x^4+60x^2+24$ and the second is $4x^6+32x^4+60x^2$. What remains is $24/D_4^2$. The slope of $Q-\varphi R_4$ is negative, the function falls towards zero, and so $Q>\varphi R_4$. Together,

$$\varphi R_4<Q<\varphi R_3\qquad(x>0).$$

To solve $\varphi(x)R(x)=q$ for either $R$, take the logarithm and iterate

$$x\leftarrow\sqrt{2\ln\frac{R(x)}{q\sqrt{2\pi}}}$$

from $x=4$. The derivative of the right side is $R'/(xR)$, which is about $-1/x^2$ because $R\approx1/x$. Each round therefore reduces the error roughly fifteenfold. The lower bound $R_4$ gives $3.81056$ and the upper bound $R_3$ gives $3.81086$. Since $Q$ decreases with $x$, the true point lies between them; numerically it is $x=3.8106$.

**The result.**

$$\frac{t_N}{t_1}=e^{-0.3\times3.8106}=e^{-1.1432}=0.319.$$

With $t_1=100000$ h the circuit median is about $31900$ h, or 3.6 years. A simulation that drew all 10000 link lifetimes in each of 4000 circuits gave a median ratio of 0.3195, within 0.3 % of the formula.

## Reading the formula

For $N=1$, $q=1/2$ and $x=0$, so the ratio is 1. For $\sigma\to0$ at fixed $N$ it is also 1: identical links fail together, however many there are. It is the spread of the links that shortens the life of the circuit.

The dependence on $N$ is weak. With $q\approx(\ln2)/N$, a small change gives $dq=-q\,d\ln N$, while $dq=-\varphi\,dx$. Hence $dx/d\ln N=q/\varphi$, and

$$\frac{d\ln t_N}{d\ln N}=-\sigma\,\frac{q}{\varphi(x)}\approx-0.3\times0.247=-0.074.$$

Doubling the number of links near $N=10000$ costs about 5 % of the median life. Over a wider range, the ratio is 0.478 for 100 links, 0.319 for 10000 and 0.235 for a million.

The same argument gives any other survival level $s$: replace $q$ by $1-s^{1/N}$. Between the times at which 16 % and 84 % of circuits have failed, half the width in $\ln t$ is 0.086, against about 0.3 for a single link. Circuits thus fail earlier than links but at more uniform times.

## Gold interconnects and the limits of the model

Gold metallization in microwave circuits gives a rough setting: 423 K, an activation energy $E_a=0.9$ eV, a current density $j=2$ MA/cm² and links of length $L=50$ µm. The current density is on the high side for continuous use, and 10000 such links are many for one microwave circuit. The median of 100000 h is a round choice, and the ratio does not depend on it. On a single string the voltage would be $N\rho jL=330$ V for a resistivity $\rho=3.3$ µΩ cm, so the links are taken to lie in many branches, each of them vital. Real lines may break the assumption of one clean lognormal population; the weak links assumed below would lower the ratio from 0.319 to 0.232.

**Are the links mortal?** Suppose the ends of each link block the atomic flux. Atoms driven along the link then build up a stress difference $\Delta s$ between its ends, which pushes back. The driving force per atom has magnitude $|Z^*|e\rho j$, with $Z^*e$ the effective charge, and the opposing force is $\Omega\,\Delta s/L$, with $\Omega$ the atomic volume. If no void opened, the flux would stop when the two forces balance, at

$$\Delta s=\frac{|Z^*|e\rho\,jL}{\Omega}.$$

This difference grows in proportion to $jL$, but a link can bear only a limited one. Let $\Delta s_c$ be the largest difference it bears before a void opens. The balance is reached without a void if $\Delta s<\Delta s_c$, that is, if $jL$ lies below

$$(jL)_c=\frac{\Omega\,\Delta s_c}{|Z^*|e\rho}.$$

The fcc cell of edge 4.08 Å holds four atoms, so $\Omega$ is a quarter of its volume. With the rough values $\Delta s_c=100$ MPa and $|Z^*|=5$, the critical product is roughly 600 A/cm. The actual one is 10000 A/cm, far above it even if the estimate is wrong by a factor of a few, so a void opens before back stress can stop the flux. Below the critical product the links of this model would not fail by voiding, and the lognormal law would not apply.

The following changes are made one at a time, with the rest of the model held fixed. Their sizes are assumptions, not measured properties of gold lines, and percentages are relative to the ratio 0.319.

- **Weak links.** Let one link in 10000, on average, come from a defective population with median $0.2\,t_1$ and the same $\sigma$. The chance that a circuit has no such link is $(1-10^{-4})^{10000}=0.37$. More than half of the circuits contain at least one, and the ratio drops to 0.232 (−27 %).

- **Incubation time.** Let no link fail before $0.2\,t_1$, and let the remaining time be lognormal. Keeping the link median and the slope of $F$ there requires $0.8\,\sigma'=0.3$, so $\sigma'=0.375$. The ratio becomes $0.2+0.8\,e^{-0.375\times3.8106}=0.392$ (+23 %).

- **Uncertain $\sigma$.** For $n$ tested links, $(n-1)s^2/\sigma^2$ is a sum of $n-1$ squared standard normal variables, each of variance 2. The sample variance $s^2$ thus has standard deviation $\sigma^2\sqrt{2/(n-1)}$, and $s$ has about $\sigma/\sqrt{2(n-1)}$. For $n=30$ this is 0.039. One such error up or down moves the ratio to 0.274 or 0.370.

- **Change of temperature.** Lifetimes vary as $e^{E_a/k_BT}$, so a spread $s_E$ of activation energies contributes $s_E/k_BT$ to the spread of $\ln t$. If $\sigma=0.3$ was measured at 523 K and includes an independent part from $s_E=10$ meV, replacing that part by its value at 423 K raises $\sigma$ to 0.341. The ratio is then 0.273 (−14 %).

- **Uneven temperature.** The same law gives $|d\ln t/dT|=E_a/k_BT^2=0.058$ per kelvin. A spread of 2 K between links adds 0.117 in quadrature, so $\sigma\approx0.322$, for which the formula gives 0.293. A numerical solution that keeps the curvature of $1/T$, with normally distributed temperatures, gives a ratio of 0.294 (−8 %).

- **Shared variation.** If a tenth of the variance of $\ln t$ is common to all links of a circuit, the links are no longer independent. A common shift does not help to select a weakest link, and the ratio rises to 0.336 (+5 %).

The first two changes pull in opposite directions, and a test of 30 links can hardly tell them apart. Its earliest failure typically probes $F$ near $1/30$, whereas the circuit median depends on $F$ near $7\times10^{-5}$. The value 0.319 follows from the lognormal law; whether a real process obeys that law so far into its tail has to be tested on large numbers of links. The numerical output below lists the values used.

## Numbers as computed

```
number of links N: 10000
log standard deviation sigma: 0.3
link failure probability q: 6.931232e-05
estimate (ln 2)/N: 6.931472e-05
tail point x: 3.81061
normal density at x: 2.80395e-04
R3 and R4 at x: 0.247447, 0.247149
bracket of x: 3.81056 to 3.81086
exponent sigma*x: 1.14318
median ratio t_N/t1: 0.31880
bracket of ratio: 0.31878 to 0.31881
simulated ratio, 4000 systems: 0.3195
half width of ln(life), system: 0.0864
ratio for N = 100: 0.4778
ratio for N = 10000: 0.3188
ratio for N = 1000000: 0.2350
gold link median: 100000 h
system median: 31880 h = 3.64 years
use, test temperature: 423 K, 523 K
activation energy: 0.9 eV
Neglected effects: ratio (change from ideal ratio)
weak fraction: 1e-04, weak median: 0.2 t1
probability of no weak link: 0.3679
with weak links: 0.2316 (-27.3 %)
incubation time: 0.2 t1, sigma after it: 0.375
with incubation: 0.3916 (+22.8 %)
sigma error from 30 links: 0.0394
sigma one error higher: 0.2744 (-13.9 %)
sigma one error lower: 0.3704 (+16.2 %)
activation energy spread: 0.010 eV
sigma at use temperature: 0.3406
with energy spread: 0.2731 (-14.3 %)
temperature spread: 2.0 K
log-life sensitivity: 0.0584 per K
sigma with temperature spread: 0.3219
with temperature spread: 0.2937 (-7.9 %)
shared part of log variance: 0.1
with shared variation: 0.3359 (+5.4 %)
lattice constant: 4.08 angstrom
critical stress difference: 100 MPa
effective charge size: 5
resistivity: 3.3 uohm cm
current density: 2.0 MA/cm2
link length: 50 um
product jL: 10000 A/cm
critical product: 642 A/cm
critical/actual product: 0.0642
voltage if all on one string: 330 V
```
